\section*{Estimating the dilute oxygen-vacancy concentration in HfO2 at 1000 K}

\section*{Question}

I am stuck on an exercise about hafnia for memory capacitors. It says: ``The formation energy of an oxygen vacancy in HfO$_2$ is 1.0 eV. Estimate the vacancy concentration at 1000 K, assuming that the vacancies are dilute.''

I can work out $\exp(-E_f/kT)$, but that is a pure number and I need something per cubic centimetre. Do I multiply by the density of Hf atoms, of O atoms, or of all atoms? I have also seen a version with $+1$ in the denominator, and I don't know when it matters. Finally, a vacancy costs energy, so why are there any at all in equilibrium? And how far should I trust the answer for a real 10 nm film?

\section*{Answer}

Multiply by the density of places where this defect can sit, which are the oxygen sites. The rest follows from counting arrangements, and the counting also shows where the $+1$ comes from.

\subsection*{What the formation energy has to contain}

A removed oxygen atom must go somewhere: into a gas, or into a metal electrode that takes up oxygen. Call this the reservoir, and let $\mu_{\mathrm O}$ be the free energy it gains per oxygen atom received. If $F_0$ is the free energy of the perfect crystal and $F_1$ that of the crystal with one vacancy at a given site, the cost of the vacancy is
\begin{equation}
E_f = F_1 - F_0 + \mu_{\mathrm O}.
\label{eq:ef}
\end{equation}
I take the 1.0 eV of the exercise to be this quantity at 1000 K. It includes any change in the vibrations, but not the entropy of choosing which site is empty; that is counted next. I also assume that

\begin{itemize}
\item all oxygen sites are equivalent,
\item the vacancies do not interact,
\item each vacancy is neutral, meaning that the two electrons left behind by the oxygen stay with it,
\item the crystal has had time to reach equilibrium with the reservoir.
\end{itemize}

\subsection*{Counting the arrangements}

Let the crystal have $N$ oxygen sites, $n_v$ of them empty. The empty sites can be chosen in $N!/[n_v!(N-n_v)!]$ ways, and each choice costs $n_vE_f$. With the abbreviation
\begin{equation}
x = e^{-E_f/kT},
\end{equation}
the statistical weight of having $n_v$ vacancies is
\begin{equation}
W(n_v) = \frac{N!}{n_v!\,(N-n_v)!}\,x^{n_v}.
\end{equation}
This answers your question about why there are any vacancies. Going from none to one multiplies the weight by $Nx$. The factor $x$ is small, but $N$ is the number of places available, and in a crystal of ordinary size $N$ wins. As vacancies accumulate, the gain from adding another shrinks:
\begin{equation}
\frac{W(n_v+1)}{W(n_v)} = \frac{N-n_v}{n_v+1}\,x .
\end{equation}
The weight grows while this ratio exceeds one and falls afterwards, so there is a most probable number.

The mean number can be found without approximation. By the binomial theorem, the sum of all weights is
\begin{equation}
Z = \sum_{n_v=0}^{N} \frac{N!}{n_v!\,(N-n_v)!}\,x^{n_v} = (1+x)^N .
\end{equation}
Differentiating $x^{n_v}$ and multiplying by $x$ brings down a factor $n_v$, which is what an average needs. Therefore
\begin{equation}
\langle n_v\rangle = \frac{x}{Z}\frac{dZ}{dx}
= \frac{x\,N(1+x)^{N-1}}{(1+x)^N}
= \frac{Nx}{1+x}
= \frac{N}{e^{E_f/kT}+1}.
\label{eq:full}
\end{equation}
The last form follows on dividing numerator and denominator by $x$. Here is your $+1$: it expresses that a site can be emptied only once.

For $x\ll1$ the denominator $1+x$ can be replaced by one. Dividing by the volume turns $N$ into the site density $N_{\mathrm O}$ and gives the dilute concentration
\begin{equation}
n \simeq N_{\mathrm O}\,e^{-E_f/kT}.
\label{eq:dilute}
\end{equation}
Relative to the full result, this is too large by the fraction $x$.

A case where the difference matters is $E_f=kT$. Enumerating every configuration of a ten-site lattice gives an empty fraction of 0.2689, which agrees with $1/(e+1)$. The dilute formula gives $1/e=0.3679$, far too much. At such a density real vacancies would also interact, so even the full formula would then describe only the model.

\subsection*{Putting in the numbers}

The thermal energy at 1000 K is $kT=0.08617$ eV, so
\begin{equation}
\frac{E_f}{kT}=\frac{1.0}{0.08617}=11.605,
\qquad
x=e^{-11.605}=9.125\times10^{-6}.
\end{equation}
About one oxygen site in 110\,000 is empty. The $+1$ changes the result by only 9 parts in a million.

For the site density, take a crystal cell with four HfO$_2$ units and a volume of $0.135\ \mathrm{nm^3}$, a rough typical value. It holds eight oxygen sites. Since $1\ \mathrm{nm^3}=10^{-21}\ \mathrm{cm^3}$,
\begin{equation}
N_{\mathrm O}=\frac{8}{0.135\times10^{-21}\ \mathrm{cm^3}}
=5.926\times10^{22}\ \mathrm{cm^{-3}} .
\end{equation}
The density of Hf sites is half of this, so using it would halve the answer. The estimate is
\begin{equation}
n=(5.926\times10^{22}\ \mathrm{cm^{-3}})(9.125\times10^{-6})
\approx 5.4\times10^{17}\ \mathrm{cm^{-3}},
\end{equation}
or $5.4\times10^{23}\ \mathrm{m^{-3}}$.

\subsection*{What this means in a small capacitor}

Consider a film of 50 nm by 50 nm by 10 nm, with volume $V=2.50\times10^{-17}\ \mathrm{cm^3}$. The mean number of vacancies in it is $nV=13.5$. The length $n^{-1/3}=12.3$ nm, the edge of the cube that holds one vacancy on average, exceeds the film thickness. For randomly placed vacancies the mean distance to the nearest neighbour is smaller, about $0.55\,n^{-1/3}=6.8$ nm in a bulk crystal.

With so few defects, nominally identical capacitors differ. Applying $x\,d/dx$ once more to the mean gives the variance:
\begin{equation}
\langle n_v^2\rangle-\langle n_v\rangle^2
= x\frac{d}{dx}\left(\frac{Nx}{1+x}\right)
= Nx\,\frac{(1+x)-x}{(1+x)^2}
= \frac{Nx}{(1+x)^2}
\simeq \langle n_v\rangle .
\end{equation}
The first step holds because $x\,d/dx$ acting on $\langle n_v\rangle=Z^{-1}\sum n_vW$ gives $\langle n_v^2\rangle$ from the sum and $-\langle n_v\rangle^2$ from the factor $1/Z$. The standard deviation is thus $\sqrt{13.5}\approx3.7$ vacancies, or 27\,\% of the mean. This is the spread for independent bulk vacancies; interfaces and grain boundaries would add their own.

\subsection*{How much the inputs matter}

The site density enters linearly. Cell volumes of 0.133 and 0.138 nm$^3$ give $5.49\times10^{17}$ and $5.29\times10^{17}\ \mathrm{cm^{-3}}$, a modest change. The assumption of equivalent sites matters more. Monoclinic and ferroelectric HfO$_2$ have two kinds of oxygen site in equal numbers. If half of the sites cost 1.0 eV and the other half 0.1 eV more, the result is $3.6\times10^{17}\ \mathrm{cm^{-3}}$, and it tends to half of the simple estimate as the difference grows.

The formation energy sits in an exponent. Changing it by $\delta E$ at fixed temperature multiplies $n$ by $e^{-\delta E/kT}$. For 0.1 eV this is a factor of 3.19 either way: 0.9 eV gives $1.73\times10^{18}\ \mathrm{cm^{-3}}$ and 1.1 eV gives $1.69\times10^{17}\ \mathrm{cm^{-3}}$. The second digit in 5.4 therefore belongs to the stated inputs and is not a prediction for a material whose $E_f$ is uncertain by 0.1 eV.

For temperature, take the logarithm of \eqref{eq:dilute} and differentiate at fixed $E_f$ and $N_{\mathrm O}$:
\begin{equation}
\ln n=\ln N_{\mathrm O}-\frac{E_f}{kT}
\quad\Longrightarrow\quad
\frac{d\ln n}{dT}=\frac{E_f}{kT^2}=0.0116\ \mathrm{K^{-1}} .
\end{equation}
A rise of 10 K increases $n$ by 12\,\%.

You should also ask whether ``formation energy'' in your exercise means a free energy. If 1.0 eV is an energy without the vibrational entropy $S$ of formation, the cost is $E_f-TS$, and
\begin{equation}
e^{-(E_f-TS)/kT}=e^{S/k}\,e^{-E_f/kT}.
\end{equation}
An illustrative $S=2k$ multiplies the answer by 7.39 and gives $4.0\times10^{18}\ \mathrm{cm^{-3}}$.

\subsection*{The oxygen supply and the temperature of use}

Equation \eqref{eq:ef} shows that $E_f$ is not a property of HfO$_2$ alone. Lowering $\mu_{\mathrm O}$ by some amount lowers $E_f$ by the same amount. The value 1.0 eV belongs to oxygen-poor conditions, such as contact with a metal that binds oxygen strongly. If the oxygen goes into cold O$_2$ gas, the cost of a neutral vacancy is roughly 6 eV; for gas at 1000 K and atmospheric pressure it is about 1 eV less. Taking exactly 6 eV at 1000 K would give about $3\times10^{-8}\ \mathrm{cm^{-3}}$. The exponent makes this number very uncertain, but in either case a film in equilibrium would hold practically no neutral vacancies.

At 300 K, with $E_f$ held at 1.0 eV, the equilibrium concentration is $9.4\times10^{5}\ \mathrm{cm^{-3}}$, or $2.4\times10^{-11}$ vacancies in the capacitor above. If the vacancies stay neutral, the 13.5 of the hot film can thus be present in use only if they are frozen in, meaning that oxygen cannot return to the film during cooling. Whether that happens is a question of diffusion, which this equilibrium estimate cannot answer.

\subsection*{When the vacancies can lose electrons}

The assumption of neutrality can also fail. A simple model shows when. Let the vacancy have one level of energy $\varepsilon$ that holds two electrons, one of each spin, without interaction between them. Moving one electron from the level to the Fermi level $E_F$ costs $E_F-\varepsilon$, which multiplies the weight by
\begin{equation}
r=e^{(\varepsilon-E_F)/kT}.
\end{equation}
Either of the two electrons can be removed, or both. The concentrations are therefore
\begin{equation}
[V^0]=n,\qquad [V^{+}]=2rn,\qquad [V^{2+}]=r^2n .
\end{equation}
The neutral concentration $n$ is still fixed by the reservoir through \eqref{eq:dilute}; the charged vacancies come in addition. The total and the positive charge density, in units of $e$, are
\begin{align}
n_{\mathrm{tot}}&=n+2rn+r^2n=n(1+r)^2,\label{eq:tot}\\
\rho_+&=1\cdot 2rn+2\cdot r^2n=2r(1+r)n.\label{eq:charge}
\end{align}
In a thick crystal, the value of $r$ follows from the condition that the interior is neutral.

\paragraph{Undoped crystal.}
Here the positive charge must be balanced by electrons in the conduction band. Let the level lie $D$ below the band edge $E_c$. If $E_F$ is many $kT$ below $E_c$, the electron density is $N_b\,e^{-(E_c-E_F)/kT}$, where $N_b=2(2\pi mkT/h^2)^{3/2}$ is the effective density of states for a band of mass $m$. Since $E_c-E_F=D+(\varepsilon-E_F)=D+kT\ln r$,
\begin{equation}
n_e=\frac{N_b\,e^{-D/kT}}{r}.
\end{equation}
For small $r$, \eqref{eq:charge} becomes $\rho_+\simeq2rn$. Neglecting holes and setting $\rho_+=n_e$ gives
\begin{equation}
2rn=\frac{N_b\,e^{-D/kT}}{r}
\quad\Longrightarrow\quad
r=\sqrt{\frac{N_b\,e^{-D/kT}}{2n}} .
\end{equation}
Take the rough value $D=2.0$ eV and the free-electron mass, for which $N_b=1.53\times10^{20}\ \mathrm{cm^{-3}}$. The result is $r=1.1\times10^{-4}$, small as assumed. Solving the full neutrality condition, with holes across a gap of roughly 5.6 eV, gives the same value to this accuracy. The total exceeds $n$ by about $2r$, or 0.022\,\%. For a level this deep, ignoring ionization in a thick crystal is justified if the crystal is free of acceptors to well below one part per million: 1 ppm of acceptors on the Hf sites raises the total by 5\,\%, and 10 ppm by 50\,\%. The depth also matters; $D=1.0$ eV without acceptors gives a rise of 7\,\%. A 10 nm undoped film between metal electrodes is different: it is too thin to set its own Fermi level, so the electrodes largely do. If their Fermi level lies at the vacancy level, $r$ is close to one and \eqref{eq:tot} gives roughly $4n$. If it lies lower, the total is larger still, but \eqref{eq:tot} with the value of $r$ at the electrode then overestimates it: the positive charge of the vacancies lowers the electron levels inside the film and so reduces $r$ there.

\paragraph{Crystal with acceptors.}
Now replace 1\,\% of the Hf atoms by a trivalent dopant. Hafnium is tetravalent, so each dopant that has taken up an electron carries one negative charge relative to the perfect crystal. The acceptor density is
\begin{equation}
A=0.01\times2.963\times10^{22}\ \mathrm{cm^{-3}}=2.96\times10^{20}\ \mathrm{cm^{-3}} .
\end{equation}
If vacancies supply the balancing charge, then $\rho_+=A$:
\begin{equation}
2r(1+r)n=A
\quad\Longrightarrow\quad
r^2+r-\frac{A}{2n}=0
\quad\Longrightarrow\quad
r=\frac{-1+\sqrt{1+2A/n}}{2}.
\end{equation}
The positive root is taken because $r$ is an exponential. With $n=5.407\times10^{17}\ \mathrm{cm^{-3}}$ this gives $r=16.06$, and \eqref{eq:tot} gives
\begin{equation}
n_{\mathrm{tot}}=n(1+16.06)^2=291\,n=1.57\times10^{20}\ \mathrm{cm^{-3}} .
\end{equation}
The simple estimate is now too low by a factor of 291. To see what sets the new number, write $(1+r)^2=r(1+r)+(1+r)$ and use $\rho_+=A$:
\begin{equation}
n_{\mathrm{tot}}=\frac{A}{2}+n(1+r).
\end{equation}
The first term dominates here: roughly one doubly charged vacancy forms for every two acceptors. The dopant content, more than the neutral formation energy, then controls the total. This holds while vacancies rather than holes balance the acceptors, and it leaves out the binding of vacancies to dopants. It also rests on the two electrons costing the same to remove. If the second costs 0.5 eV more than the first, most vacancies are singly charged and the factor is about 450; the limits $A/2$ and $A$ for the charged vacancies bound it between about 275 and 550.

\subsection*{Beside a real memory capacitor}

A thickness of 10 nm is typical of ferroelectric hafnia capacitors, and 1000 K is a plausible temperature for a crystallization anneal, though mixed hafnium--zirconium oxide is often annealed at lower temperatures. The 1.0 eV is far below the oxygen-rich value and presupposes a contact that lowers $\mu_{\mathrm O}$ by about 5 eV. A rough estimate from heats of oxide formation shows that metals such as Hf or Ti can do this, whereas W or TiN electrodes lower it by only about 3 to 3.7 eV. That corresponds to $E_f$ of roughly 2.3 to 3 eV and an equilibrium concentration of neutral vacancies that is smaller by a factor of a few million at 2.3 eV and about ten billion at 3 eV. Real films can break the model in several ways. Their electrodes may hold the Fermi level at the vacancy level or below it, which ionizes vacancies and raises their number. The films may contain trivalent dopants. At 1\,\% of the Hf sites these raise the estimate by a factor of a few hundred (291 in the model of independent electrons above) if the crystal is thick and neutral inside; in a 10 nm film the factor also depends on the electrodes, because the charge near them need not balance locally. They may also keep vacancies from deposition, or collect them at interfaces and grain boundaries; an equilibrium bulk formula does not count these, and I cannot give a general factor for them.

You can also compare the charge with the ferroelectric polarization. If all vacancies of the simple estimate were doubly charged, their charge per area in a film of thickness $t=10$ nm would be
\begin{equation}
2e\,n\,t=0.173\ \mathrm{\mu C/cm^2},
\end{equation}
which is 0.87\,\% of a rough remanent polarization of $20\ \mathrm{\mu C/cm^2}$. For the simple estimate, then, the direct charge is small. This does not carry over to an undoped film whose electrodes ionize additional vacancies. Solving Poisson's equation for the model above in a 10 nm film of relative permittivity 25 at 1000 K gives a net charge of about 0.3, 4 and $12\ \mathrm{\mu C/cm^2}$ when the electrode Fermi level lies at the vacancy level, 0.2 eV below it and 0.3 eV below it. In the doped crystal above the vacancies carry far more charge, but the acceptors balance it on average. The comparison says nothing about leakage or about the pinning of domain walls, where the positions of individual defects can matter.

For your exercise, then, the answer is $n\approx5\times10^{17}\ \mathrm{cm^{-3}}$, or $5.4\times10^{17}\ \mathrm{cm^{-3}}$ if the inputs are taken at face value. State with it that the vacancies are neutral and that the oxygen reservoir is already included in the 1.0 eV. The numerical output below lists the main values used here.

\section*{Numbers as computed}
\begin{verbatim}
Formation energy: 1.0 eV
Temperature: 1000 K
Cell volume, rough: 0.135 nm3
Thermal energy kT: 0.08617 eV
E_f/kT: 11.605 (no unit)
Boltzmann factor x: 9.125e-06 (no unit)
Oxygen-site density: 5.926e+22 cm^-3
Hf-site density: 2.963e+22 cm^-3
Vacancy concentration: 5.407e+17 cm^-3
Same concentration: 5.407e+23 m^-3
Oxygen sites per vacancy: 1.096e+05 (no unit)
Relative excess of dilute formula: 9.12e-06 (no unit)
Large-lattice test, sites: 1e+08
Large-lattice test, summed mean: 912.468 vacancies
Large-lattice test, dilute formula: 912.477 vacancies
Small-lattice test at E_f=kT, fraction: 0.2689
Small-lattice test, dilute formula: 0.3679
Mean spacing n^(-1/3): 12.3 nm
Capacitor side: 50 nm
Capacitor thickness: 10 nm
Capacitor volume: 2.50e-17 cm3
Mean number in capacitor: 13.5 vacancies
Random spread of number: 3.7 vacancies
Relative spread: 27 %
Concentration for cell 0.133 nm3: 5.49e+17 cm^-3
Concentration for cell 0.138 nm3: 5.29e+17 cm^-3
Concentration for E_f 0.9 eV: 1.73e+18 cm^-3
Concentration for E_f 1.1 eV: 1.69e+17 cm^-3
Concentration for E_f 6.0 eV: 3.42e-08 cm^-3
Factor for a 0.1 eV change: 3.19 (no unit)
d ln n/dT at 1000 K: 0.01160 K^-1
Rise of n for 10 K: 12.2 %
Factor for formation entropy 2k: 7.39 (no unit)
Concentration with entropy 2k: 4.00e+18 cm^-3
Equilibrium concentration at 300 K: 9.41e+05 cm^-3
Mean number in capacitor at 300 K: 2.4e-11
Level depth, rough: 2.0 eV
Band gap, rough: 5.6 eV
Effective band density at 1000 K: 1.53e+20 cm^-3
Undoped r: 1.08e-04 (no unit)
Undoped electron density: 1.17e+14 cm^-3
Undoped rise by ionization: 0.022 %
Acceptor density, 1 % of Hf sites: 2.96e+20 cm^-3
Doped r: 16.06 (no unit)
Doped total vacancies: 1.57e+20 cm^-3
Doped total over simple estimate: 291 (no unit)
Sheet charge if all doubly charged: 0.173 uC/cm2
Remanent polarization, rough: 20 uC/cm2
Sheet charge share: 0.87 %
\end{verbatim}
